# Direct tunnelling through a trapezoidal oxide barrier and its Fowler-Nordheim limit

An electron in a semiconductor meets a gate oxide that fills $0<x<d$. At the face $x=0$ the oxide conduction edge lies $\Phi$ above the electron's energy. A uniform field pulls the electron towards the gate with a force $F>0$, so that the height of the edge above the electron's energy is

$$w(x)=\Phi-Fx .$$

The electron's potential energy drops by $V=Fd$ across the film, while its total energy is conserved. The oxide has a parabolic band of mass $m$, the motion is one-dimensional and coherent, and the faces are abrupt. The algebra uses atomic units ($\hbar=m_e=e=1$). In the numbers, a field of 1 MV/cm is a force of 0.1 eV/nm.

## (a) The decay exponent

**Find the slowly varying solutions in the oxide, the exponent $S$ of the transmission, and the condition for using them.**

Where $w>0$, the Schrödinger equation $-\psi''/(2m)+w\psi=0$ reads

$$\psi''=\kappa^2\psi,\qquad \kappa(x)=\sqrt{2m\,w(x)} .$$

Put $\psi=a(x)\,e^{\sigma\int\kappa\,dx}$ with $\sigma=\pm1$. Differentiating twice and cancelling $\kappa^2a$ leaves

$$a''+\sigma(2\kappa a'+\kappa' a)=0 .$$

If $a$ varies slowly, $a''$ can be dropped. Then $2a'/a=-\kappa'/\kappa$, so $a\propto\kappa^{-1/2}$ and

$$\psi\simeq\kappa^{-1/2}\exp\left(\pm\int\kappa\,dx\right).$$

To see what was dropped, note that here $a\propto w^{-1/4}$, hence $a''=\tfrac{5}{16}F^2a/w^2$. Since $\kappa'=-F\kappa/(2w)$, the ratio of the dropped term to a retained one is

$$\frac{|a''|}{|\kappa' a|}=\frac{5F}{8w\kappa}=\frac54\,\frac{|\kappa'|}{\kappa^2},\qquad \frac{|\kappa'|}{\kappa^2}=\frac{F}{2w\kappa}.$$

The condition is therefore $|\kappa'|\ll\kappa^2$. It fails where $w\to0$.

The probability density is the square of the decaying amplitude, which supplies a factor 2 in the exponent:

$$T=(\text{prefactor})\times e^{-S},\qquad S=2\int_0^{x_e}\kappa\,dx,\qquad x_e=\min(d,\Phi/F).$$

The integral stops at $x_e$ because the electron either leaves the oxide at $d$ or reaches $w=0$ at $\Phi/F$, beyond which its motion is allowed.

## (b) Trapezoid and triangle

**Evaluate $S$ for $V<\Phi$ and for $V\ge\Phi$, and interpret the difference.**

Change variable to $w$, with $dx=-dw/F$. The minus sign reverses the limits:

$$S=\frac{2\sqrt{2m}}{F}\int_{w(x_e)}^{\Phi}w^{1/2}\,dw=\frac{4\sqrt{2m}}{3F}\left[\Phi^{3/2}-w(x_e)^{3/2}\right].$$

For $V<\Phi$ the exit is the far face, where $w(d)=\Phi-V$ is still positive. The forbidden region is a trapezoid:

$$S=\frac{4\sqrt{2m}}{3F}\left[\Phi^{3/2}-(\Phi-V)^{3/2}\right].$$

For $V\ge\Phi$ the exit is the point where the oxide conduction edge has come down to the electron's energy. There $w(x_e)=0$, and the triangle gives the Fowler-Nordheim exponent

$$S_{\rm FN}=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3F}.$$

It does not contain $d$: at fixed $F$, oxide added beyond $\Phi/F$ leaves the exponent unchanged.

Extending the sloping edge beyond a trapezoidal film would complete the triangle. The missing tip has the action

$$\tau=2\int_d^{\Phi/F}\kappa\,dx=\frac{4\sqrt{2m}}{3F}(\Phi-V)^{3/2},\qquad S=S_{\rm FN}-\tau .$$

Using the triangular exponent for a trapezoid thus makes the electron tunnel through oxide that is not there, and $e^{-S}$ comes out too small by the factor $e^{\tau}$.

## (c) Low voltage and the join

**Recover the rectangular barrier, and find how smoothly the two forms meet at fixed $d$.**

Let $r=V/\Phi$, so $F=r\Phi/d$. The trapezoidal result becomes

$$S=2d\sqrt{2m\Phi}\;\frac{2}{3r}\left[1-(1-r)^{3/2}\right].$$

With $(1-r)^{3/2}=1-\tfrac32r+\tfrac38r^2+\tfrac1{16}r^3+\dots$,

$$S=2d\sqrt{2m\Phi}\left(1-\frac r4-\frac{r^2}{24}-\dots\right).$$

The first factor is the exponent of a rectangle. The term $-r/4$ reflects the lower mean height, $\Phi-V/2$, under a square root. At the join $r=1$ the closed form gives two thirds of the rectangular exponent.

Near the join write $\delta=\Phi-Fd$, so $d\delta/dF=-d$ at fixed thickness. Then

$$\frac{d\tau}{dF}=-\frac{4\sqrt{2m}}{3F^2}\delta^{3/2}-\frac{2\sqrt{2m}\,d}{F}\delta^{1/2}.$$

Both $\tau$ and its slope vanish as $\delta\to0$, so $S$ and $dS/dF$ are continuous. Differentiating the last term once more gives the leading curvature $\sqrt{2m}\,d^2/(F\sqrt\delta)$ of $\tau$. As $S=S_{\rm FN}-\tau$,

$$\frac{d^2S}{dF^2}\simeq\frac{2S_{\rm FN}}{F^2}-\frac{\sqrt{2m}\,d^2}{F\sqrt{\delta}}\qquad(\delta\to0^+).$$

The curvature diverges to $-\infty$ from below and equals the finite positive value $2S_{\rm FN}/F^2$ above. This singularity belongs to the WKB exponent, whose condition fails at the exit in this limit.

## (d) The prefactor

**Match the waves at the faces, and find what happens to the prefactor at the join.**

At each face $\psi$ and $\psi'/\text{mass}$ are continuous, which conserves the current. Let $u_1$ and $u_2$ be the electron velocities in the semiconductor and gate, and let $v=\kappa/m$ in the oxide, with values $v_0$ and $v_d$ at the faces.

*Entry.* Outside, $\psi=Ae^{ikx}+Be^{-ikx}$. Inside, the decaying wave has $\psi'\simeq-\kappa\psi$, because the growing wave is exponentially small at this face. Hence

$$A+B=\psi(0),\qquad iu_1(A-B)=-v_0\psi(0).$$

These give $A=\tfrac12\psi(0)(1+iv_0/u_1)$, and so

$$|\psi(0)|^2=\frac{4u_1^2}{u_1^2+v_0^2}|A|^2 .$$

*Exit of the trapezoid.* The decaying wave arrives with amplitude $D$, where $|D|^2=(v_0/v_d)e^{-S}|\psi(0)|^2$; the ratio comes from $\kappa^{-1/2}$. A growing wave $G$ is reflected. Matching to an outgoing wave in the gate gives

$$v_d(G-D)=iu_2(D+G)\quad\Rightarrow\quad \psi(d)=D+G=\frac{2v_d}{v_d-iu_2}D .$$

The transmission is the ratio of currents, $T=u_2|\psi(d)|^2/(u_1|A|^2)$. Inserting the three results,

$$T\simeq g(u_1,v_0)\,g(u_2,v_d)\,e^{-S},\qquad g(u,v)=\frac{4uv}{u^2+v^2}.$$

*Open triangle.* Suppose the wave runs on in the oxide without reflection. Define the Airy energy $\theta=(F^2/2m)^{1/3}$ and $z=w/\theta$; the wave equation becomes $d^2\psi/dz^2=z\psi$. The outgoing solution is $\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)$, because for $z\to-\infty$ it tends to

$$\pi^{-1/2}|z|^{-1/4}e^{i(2|z|^{3/2}/3+\pi/4)},$$

whose phase grows with $x$. Its local wavenumber is $|z|^{1/2}F/\theta$, so its current is $F/(\pi\theta m)$. At the entry $z_0=\Phi/\theta$ is large and $\mathrm{Bi}$ dominates:

$$|\psi(0)|^2\simeq\frac{e^{4z_0^{3/2}/3}}{\pi z_0^{1/2}}=\frac{F}{\pi\theta\kappa_0}e^{S_{\rm FN}},$$

where $\kappa_0=z_0^{1/2}F/\theta$ and $\theta^{3/2}=F/\sqrt{2m}$ were used. The current is thus $v_0|\psi(0)|^2e^{-S_{\rm FN}}$. Dividing by the incident current $u_1|A|^2$,

$$T\simeq g(u_1,v_0)\,e^{-S_{\rm FN}} .$$

*At the join.* The two-face formula contains $g(u_2,v_d)$, which vanishes as $v_d\to0$. This zero is false. At $z=0$ write $\psi=a\,\mathrm{Bi}+b\,\mathrm{Ai}$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$ gives $a=\pi(\mathrm{Ai}\,\psi_z-\mathrm{Ai}'\psi)$. The gate imposes $\psi_z=-i(\theta mu_2/F)\psi$, hence

$$|a|^2=\pi^2|\psi(d)|^2\left[\mathrm{Ai}'(0)^2+\left(\frac{\theta mu_2}{F}\right)^2\mathrm{Ai}(0)^2\right].$$

This is finite and nonzero, and $|\psi(0)|^2\simeq|a|^2e^{S}/(\pi z_0^{1/2})$, so $T$ stays finite at the join. The condition of part (a) at the exit reads $\tfrac12(\theta/\delta)^{3/2}\ll1$. The two-face prefactor therefore needs $\delta$ well above $\theta$.

## (e) A thin oxide and a thick one

**Take 3 nm (30 Å) of SiO$_2$ on 4H-SiC at 5 MV/cm, with $\Phi=2.7$ eV and oxide mass 0.42. Find the regime, exponent, transmission and sensitivities. Compare with 50 nm at 4 MV/cm.**

These are rough typical material values. The force is 0.5 eV/nm, so $V=1.5$ eV. The edge at the exit is still 1.2 eV above the electron, and the barrier is a trapezoid. The join would need $2.7/3=0.9$ eV/nm, or 9 MV/cm.

The decay constants are $\kappa_0=5.456$ nm$^{-1}$ and $\kappa_d=3.637$ nm$^{-1}$. Since $\sqrt{2m}\,w^{3/2}=\kappa w$,

$$S=\frac{4}{3(0.5)}\left[5.456(2.7)-3.637(1.2)\right]=27.64 .$$

The triangular formula at the same field would give 39.28. The missing tip is 11.64, and $e^{-S}$ would be too small by a factor of about $1.1\times10^5$.

For the prefactor, let the electron have 0.1 eV of kinetic energy in SiC with mass 0.33. The band offset is then 2.8 eV. Model the gate as a parabolic band of mass 1 whose edge lies 3.1 eV below that of the oxide, which gives $3.1-1.2=1.9$ eV of kinetic energy there. The two face factors multiply to 1.625, so

$$T\simeq1.625\times9.89\times10^{-13}=1.61\times10^{-12}.$$

Numerical integration of the wave equation for the same barrier also gives $1.61\times10^{-12}$. At the exit $|\kappa'|/\kappa^2=0.057$. For this film the two-face formula stays within about 0.1% of the wave equation from 1 to 5 MV/cm, but it falls short by 2% at 7 MV/cm, 9% at 8 MV/cm and 21% at 8.5 MV/cm as the join is approached.

Near the join the prefactor behaves differently. At 0.999 of the join field the two-face formula gives 0.15, whereas numerical integration gives $Te^{S}=1.04$. The Airy energy there is 0.42 eV, which sets the scale of the unreliable range of $\delta$.

The exponent at the join is 21.82, and its slope is $-21.82/9=-2.42$ per MV/cm from either side. With 0.01 eV of barrier left at the exit, a finite difference of the integrated exponent gives a curvature of $-2.8$ (MV/cm)$^{-2}$. Just above the join it is $2(21.82)/9^2=+0.54$ in the same unit.

Differentiating the trapezoidal exponent at fixed $F$ gives

$$\frac{\partial S}{\partial\Phi}=\frac{2(\kappa_0-\kappa_d)}{F}=7.27\ \text{eV}^{-1},\qquad \frac{\partial S}{\partial d}=2\kappa_d=7.27\ \text{nm}^{-1}.$$

The numbers coincide because $\kappa_0/\kappa_d=\sqrt{2.7/1.2}=1.5$ and $F=0.5$ eV/nm; this is an accident of the parameters. Removing 0.1 nm of oxide at fixed field, or 0.1 eV of barrier at fixed field and thickness, raises $e^{-S}$ by about $e^{0.73}\approx2.1$.

In the 50 nm oxide, $V=20$ eV is far above $\Phi$. The electron reaches the conduction edge after $2.7/0.4=6.75$ nm (67.5 Å), and

$$S_{\rm FN}=\frac{4(5.456)(2.7)}{3(0.4)}=49.1 .$$

Its join field is only 0.54 MV/cm.

## (f) The real structure

**Estimate how far the neglected effects move the thin-oxide result.**

A power-device gate oxide is roughly 50 nm thick, so the 3 nm film stands for a thin tunnel layer and not for such a gate. Its 9 MV/cm join lies close to a rough breakdown field of 10 MV/cm; the example works at half that field. The following changes are computed one at a time from $S=27.64$ and should not simply be added.

- **Image forces.** The electron polarizes both electrodes, which lowers and rounds the barrier. Summing the image charges of both faces, with rough high-frequency permittivities 2.1 (oxide), 6.6 (SiC) and 11.7 (gate), and integrating $\kappa$ where the barrier remains positive changes $S$ by $-3.0$, a factor of about 20 in $e^{-S}$. This follows the classical image term to within 0.03 nm of the SiC face, below the scale where a continuum dielectric holds. Setting the image planes back into the electrodes by 0.05 or 0.1 nm gives $-2.2$ or $-1.7$, factors of about 9 and 6, while a perfectly conducting gate with no setback gives $-3.6$.
- **Oxide band shape.** The two-band form $\kappa^2=2mw(1-w/E_g)$, with $E_g=9$ eV and the same edge mass, changes $S$ by $-3.3$, a factor of about 26. If the mass was fitted to tunnelling data with a parabolic band, part of this is already in the mass.
- **Confinement in SiC.** With static permittivities 3.9 and 9.7 the surface field is $5(3.9/9.7)=2.0$ MV/cm. In an unscreened triangular well with a hard wall, the lowest level is $2.338\,(F_s^2/2m_s)^{1/3}=0.39$ eV, where $F_s$ is the force in SiC, $m_s=0.33$, and $-2.338$ is the first zero of $\mathrm{Ai}$. The barrier becomes $2.8-0.39=2.41$ eV and $S$ changes by $-2.2$, a factor of about 9. Screening weakens the field away from the surface and lowers the level, so this estimate is high. A self-consistent Hartree solution at 450 K for the surface charge given below puts the level at 0.34 eV with a hard wall, a factor of about 6, and at 0.29 eV with the finite 2.8 eV wall, a factor of about 4.
- **Temperature.** At 450 K, $k_BT=0.039$ eV. Averaging $e^{-S}$ over a Boltzmann spread of energies above the reference energy raises it by a factor 1.4. The surface charge needed to support the field is $1.1\times10^{13}$ cm$^{-2}$. In one subband with three valleys of in-plane mass 0.42, its zero-temperature Fermi energy is 0.02 eV, below $k_BT$, so Boltzmann statistics are a fair first estimate. The average assigns all the thermal energy to motion towards the gate. In a single subband that energy belongs to motion along the interface, so the factor 1.4 describes the one-dimensional model and not a confined layer.

The first three effects each raise $e^{-S}$ by a factor between a few and a few tens, depending on how they are modelled, and all act in the same direction. The simple trapezoid therefore does not give a reliable absolute transmission. With any one of these three effects included, $e^{-S}$ still rises with field and falls with thickness, but the rates change, and confinement lowers the join field because it lowers the barrier. Traps, scattering, thickness variations and conservation of the SiC valley's parallel momentum are also left out, and their effect is not estimated here. A leakage current would further require the supply of electrons to the barrier.
